# Expansion of the Uehling Shift of Dirac-Coulomb S Levels in Zα, part 2

An electron in an \(nS\) state of a Dirac-Coulomb atom is shifted by the Uehling potential, the one-loop vacuum-polarization correction to the Coulomb interaction. The nucleus is a point charge of infinite mass, and the potential is treated in first-order perturbation theory. The shift is

\[
\Delta E_n=\frac{\alpha}{\pi}\,\frac{(Z\alpha)^4}{n^3}\,mc^2\,F_n(Z\alpha),
\]

and the expansion to be derived for small \(Z\alpha\) is

\[
F_n=-\frac{4}{15}+\frac{5\pi}{48}\,(Z\alpha)-\frac{2}{15}\,(Z\alpha)^2\ln\frac{1}{(Z\alpha)^2}+C_n\,(Z\alpha)^2+O\!\left((Z\alpha)^3\ln Z\alpha\right),
\]

where the constant \(C_n\) depends on the state.

In units \(\hbar=c=m=1\), with \(m\) the electron mass and \(\lambda=Z\alpha<1\), lengths are in reduced Compton wavelengths and the Bohr radius is \(1/\lambda\). The potential is

\[
V_U(r)=-\frac{2\alpha\lambda}{3\pi r}\int_1^\infty dt\,w(t)\,e^{-2rt},\qquad
w(t)=\frac{\sqrt{t^2-1}}{t^2}\left(1+\frac{1}{2t^2}\right),
\]

where \(2t\) is the invariant mass of the virtual pair. The moments \(J(s)=\int_1^\infty dt\,w(t)\,t^{-s}\) have the closed form

\[
J(s)=\frac{3(s+2)}{4(s+3)}\,B\!\left(\frac s2,\frac32\right),\qquad B(a,b)=\frac{\Gamma(a)\Gamma(b)}{\Gamma(a+b)}.
\]

The Dirac bound states have

\[
\gamma=\sqrt{1-\lambda^2},\qquad \kappa=\frac\lambda N,\qquad N=\sqrt{(n-1+\gamma)^2+\lambda^2}.
\]

With \(x=2\kappa r\), the normalized radial density is \(x^{2\gamma}e^{-x}\sum_{k=0}^{2n-2}q_kx^k\,dx\). In the nonrelativistic limit the radial function \(u\), which is \(r\) times the Schrödinger radial function, satisfies \(u'(0)^2=4\lambda^3/n^3\).

The first-order shift, without any expansion in \(\lambda\), is given by

\[
F_n=-\frac{4\kappa n^3}{3\lambda^3}\sum_{k=0}^{2n-2}q_k\Gamma(2\gamma+k)\int_1^\infty dt\,w(t)\left(\frac{\kappa}{\kappa+t}\right)^{2\gamma+k}.
\]

For the ground state, \(N=1\) and \(\kappa=\lambda\), and it reduces to

\[
F_1=-\frac{2}{3\gamma\lambda^2}\int_1^\infty dt\,w(t)\left(\frac{\lambda}{\lambda+t}\right)^{2\gamma}.
\]

## The three coefficients and their range of use

The symbols carried over are these. In units \(\hbar=c=m=1\), \(\lambda=Z\alpha\), \(\gamma=\sqrt{1-\lambda^2}\) and \(\kappa=\lambda/N\), with \(N\to n\) as \(\lambda\to0\). The spectral weight \(w(t)\) of the Uehling potential lives on \(t\ge1\), and its moments \(J(s)=\int_1^\infty w\,t^{-s}dt\) are

\[
J(2)=\frac25,\qquad J(3)=\frac{5\pi}{64},\qquad J(4)=\frac6{35}.
\]

The radial density is \(x^{2\gamma}e^{-x}\sum_kq_kx^k\,dx\) with \(x=2\kappa r\). The \(q_k\) are power series in \(\lambda^2\), with \(q_0\to\tfrac12\) and \(q_1\to\tfrac12(1-n)\). The shift is \(\Delta E_n=(\alpha/\pi)(\lambda^4/n^3)F_n\), where \(F_n\) is the sum of integrals of \(w(t)[\kappa/(\kappa+t)]^{2\gamma+k}\) found above.

Since \(N^2=(n-1+\gamma)^2+\lambda^2\ge\gamma^2+\lambda^2=1\), one has \(\kappa\le\lambda<1\le t\). The binomial series in \(\kappa/t\) therefore converges over the whole range of integration:

\[
\left(\frac{\kappa}{\kappa+t}\right)^{2\gamma+k}=\kappa^{2\gamma+k}\,t^{-2\gamma-k}\left[1-(2\gamma+k)\frac\kappa t+\dots\right].
\]

The prefactor of \(F_n\) can be written with \(\lambda=N\kappa\) as \(4\kappa n^3/(3\lambda^3)=4n^3/(3N^3\kappa^2)\). Integration over \(t\) then gives

\[
F_n=-\frac{4n^3}{3N^3}\,\kappa^{2\gamma-2}\sum_kq_k\Gamma(2\gamma+k)\,\kappa^k\left[J(2\gamma+k)-(2\gamma+k)\kappa J(2\gamma+k+1)+\dots\right].
\]

This form separates two kinds of dependence on \(\lambda\). The factor \(\kappa^{2\gamma-2}\) has an exponent that itself depends on \(\lambda\), and it produces logarithms. Everything else is a power series in \(\lambda\), because \(N\), \(\gamma\) and \(q_k\) are analytic in \(\lambda^2\), and \(J(s)\) and the Gamma functions are analytic at the arguments needed.

At \(\lambda=0\) only \(k=0\) remains. With \(N=n\), \(\gamma=1\), \(q_0=\tfrac12\) and \(\Gamma(2)=1\),

\[
F_n(0)=-\frac43\cdot\frac12\cdot J(2)=-\frac23\cdot\frac25=-\frac4{15}.
\]

This term is that of a contact interaction. The volume integral of the Uehling potential is

\[
\int d^3r\,V_U=-\frac{2\alpha\lambda}{3\pi}\,4\pi\int_1^\infty dt\,w(t)\int_0^\infty dr\,r\,e^{-2rt}
=-\frac{2\alpha\lambda}{3}J(2)=-\frac{4\alpha\lambda}{15},
\]

since the radial integral is \(1/4t^2\). The density of the nonrelativistic electron at the nucleus is \(u'(0)^2/4\pi=\lambda^3/(\pi n^3)\), and the product is the leading shift. The factor \(\lambda^4\) thus consists of one power from the nuclear charge and three from the density.

At the next order there are two contributions linear in \(\kappa\). One is the correction to the \(k=0\) term, and the other is the leading part of the \(k=1\) term, which has \(\Gamma(3)=2\):

\[
-\frac43\left[\frac12\,(-2)+\frac{1-n}{2}\cdot2\right]\kappa J(3)
=-\frac43\,(-n)\,\kappa J(3)=\frac43\,n\kappa J(3).
\]

At this order \(n\kappa=\lambda\), and the dependence on \(n\) drops out:

\[
\frac43J(3)\,\lambda=\frac43\cdot\frac{5\pi}{64}\,\lambda=\frac{5\pi}{48}\,\lambda .
\]

The other factors, \(n^3/N^3\), \(\kappa^{2\gamma-2}\) and the \(q_k\), do not contribute here, since their corrections begin at relative order \(\lambda^2\), with or without a logarithm.

The positive sign has a direct meaning. Near the nucleus the nonrelativistic density divided by \(r^2\) behaves as \(e^{-x}[1+(1-n)x]\simeq1-nx=1-2\lambda r\). This is the Coulomb cusp, and it has the same relative slope for all \(S\) states. The electron density falls away from the nucleus, so a potential of finite range sees less of it than a contact potential does. The mean distance, weighted with the potential and the volume element, is

\[
\frac{\int d^3r\,r\,V_U}{\int d^3r\,V_U}=\frac{\int w\,dt\,(2/8t^3)}{\int w\,dt\,(1/4t^2)}=\frac{J(3)}{J(2)}\simeq0.614 .
\]

The relative change is \(-2\lambda\) times this distance. Applied to \(-4/15\), it returns \(5\pi/48\). This odd power of \(\lambda\) is therefore a nonrelativistic effect of the cusp.

The logarithm comes from the remaining factor. With \(1-\gamma=\tfrac12\lambda^2+O(\lambda^4)\),

\[
\kappa^{2\gamma-2}=\exp\!\left[(1-\gamma)\ln\frac1{\kappa^2}\right]
=1+\frac{\lambda^2}{2}\ln\frac{1}{\kappa^2}+\dots
\]

and \(\ln\kappa^{-2}=\ln\lambda^{-2}+2\ln n+O(\lambda^2)\). The part with \(\ln\lambda^{-2}\) multiplies the leading coefficient:

\[
-\frac4{15}\cdot\frac{\lambda^2}{2}\ln\frac1{\lambda^2}=-\frac2{15}\,\lambda^2\ln\frac1{\lambda^2}.
\]

The part with \(2\ln n\) has no large logarithm and belongs to \(C_n\).

The Dirac density divided by \(r^2\) varies near a point nucleus as \(r^{2\gamma-2}\simeq r^{-\lambda^2}\), whereas the Schrödinger density tends to a constant. The normalization is set at the Bohr radius, but the potential acts at the Compton wavelength. Between the two lengths, whose ratio is of order \(1/\lambda\), the density gains the factor \(\lambda^{-\lambda^2}=1+\tfrac12\lambda^2\ln\lambda^{-2}+\dots\), which makes the shift more negative.

This explanation can be tested by replacing the Dirac density of the ground state by the Schrödinger density. The latter amounts to \(\gamma=1\) in the integral for \(F_1\), and the expansion of \((1+\lambda/t)^{-2}\) then gives the quadratic term \(-\tfrac23\cdot3J(4)=-2J(4)=-12/35\), without a logarithm. Numerically, consider

\[
R(\lambda)=\frac{F_1(\lambda)+\tfrac4{15}-\tfrac{5\pi}{48}\lambda}{\lambda^2}.
\]

Between \(\lambda=10^{-4}\) and \(\lambda=10^{-6}\) the Schrödinger value moves only from \(-0.34282\) to \(-0.34286\), in agreement with \(-12/35\). The Dirac value goes from \(-3.0893\) to \(-4.3177\), a change of \(-1.2284\). The predicted change is \(-\tfrac2{15}\cdot4\ln10\simeq-1.2280\), and the small difference is of the size expected from terms of order \(\lambda\ln\lambda\) in \(R\).

For the ground state the constant can be found in closed form. Write

\[
F_1=-\frac{2}{3\gamma}\,\lambda^{2\gamma-2}\int_1^\infty dt\,w(t)\,t^{-2\gamma}\left(1+\frac\lambda t\right)^{-2\gamma}.
\]

Three factors give quadratic terms without a logarithm of \(\lambda\):

\[
\frac1\gamma=1+\frac{\lambda^2}2+\dots,\qquad
t^{-2\gamma}=t^{-2}(1+\lambda^2\ln t+\dots),
\]

\[
\left(1+\frac\lambda t\right)^{-2\gamma}=1-\frac{2\lambda}{t}+\frac{3\lambda^2}{t^2}+O(\lambda^3).
\]

In the last factor, the difference between \(2\gamma\) and 2 first matters at order \(\lambda^3\). Products of the other corrections are also of higher order. Hence

\[
C_1=-\frac23\left[\frac12J(2)+\int_1^\infty dt\,w(t)\frac{\ln t}{t^2}+3J(4)\right].
\]

The middle integral is \(-J'(2)\). Let \(\psi\) denote the logarithmic derivative of the Gamma function. From the closed form of \(J(s)\),

\[
\frac{J'(2)}{J(2)}=\frac14-\frac15+\frac12\left[\psi(1)-\psi\!\left(\tfrac52\right)\right].
\]

The recurrence \(\psi(z+1)=\psi(z)+1/z\), used twice, and \(\psi(\tfrac12)=\psi(1)-2\ln2\) give \(\psi(1)-\psi(\tfrac52)=2\ln2-\tfrac83\). Therefore

\[
-J'(2)=\frac25\left(\frac{77}{60}-\ln2\right),
\]

and the rational parts add to \(\tfrac15+\tfrac{77}{150}+\tfrac{18}{35}=\tfrac{1289}{1050}\). Multiplication by \(-\tfrac23\) yields

\[
C_1=\frac4{15}\ln2-\frac{1289}{1575}\simeq-0.6336 .
\]

For \(n=2\) and \(n=3\), values extracted from the unexpanded shift are \(C_2\simeq-0.8256\) and \(C_3\simeq-0.8313\). The same extraction reproduces the other three coefficients for \(n=1,2,3\), and \(C_1\) for the ground state.

The size of the terms in hydrogen follows from \(\alpha=0.00729735\) and \(\ln\alpha^{-2}=9.8405\). With infinite nuclear mass the common factor \((\alpha/\pi)\alpha^4mc^2/h\) is 813.863 MHz. For the \(1S\) level the successive terms are

\[
\begin{aligned}
-\tfrac4{15}\times813.863&=-217.030\ \text{MHz},\\
0.327249\times0.00729735\times813.863&=+1.944\ \text{MHz},\\
-\tfrac2{15}\times(0.00729735)^2\times9.8405\times813.863&=-0.0569\ \text{MHz},\\
-0.63357\times(0.00729735)^2\times813.863&=-0.0275\ \text{MHz}.
\end{aligned}
\]

The sum of the unrounded terms is \(-215.1708\) MHz, and the unexpanded integral gives \(-215.1702\) MHz. The difference is \(+0.00064\) MHz. Its larger part can be identified: the factor \(1+\tfrac12\lambda^2\ln\lambda^{-2}\) also multiplies the linear term, and so produces \(\tfrac{5\pi}{96}\lambda^3\ln\lambda^{-2}\) in \(F_1\), or about \(+0.00051\) MHz.

For \(2S\) the unexpanded shift is \(-26.8973\) MHz. Eight times this value is \(-215.1784\) MHz, which lies 0.0082 MHz below the \(1S\) shift. The difference \(C_2-C_1\) accounts for \(-0.0083\) MHz. The rule that the shift scales as \(1/n^3\) is thus broken first by the constant at relative order \(\lambda^2\).

These decimals serve to compare terms within the model. A finite nuclear mass changes the density at the nucleus by the cube of the reduced-mass ratio, which for hydrogen lowers the leading shift in magnitude by roughly 0.16 percent, or about 0.35 MHz. That is more than the logarithmic term.

For heavier one-electron ions the expansion parameter grows. The following values of \(F_1\) compare the unexpanded integral with the sum through the logarithm and with the sum that includes \(C_1\):

| \(Z\) | unexpanded | through logarithm | with \(C_1\) |
|---|---|---|---|
| 10 | −0.2494 | −0.2465 | −0.2499 |
| 20 | −0.2409 | −0.2298 | −0.2433 |
| 40 | −0.2421 | −0.1991 | −0.2531 |
| 60 | −0.2675 | −0.1656 | −0.2871 |
| 80 | −0.3310 | −0.1245 | −0.3405 |

All entries refer to a point nucleus. For a uniformly charged nucleus of realistic radius the unexpanded value is smaller in magnitude by about 0.1 percent at \(Z=40\), 0.5 percent at \(Z=60\) and 2 percent at \(Z=80\), so for real heavy ions the last digits are not significant. Relative to the unexpanded point-nucleus value, the error of the last column is 0.2 percent at \(Z=10\), 4.6 percent at \(Z=40\) and 7.3 percent at \(Z=60\). It is smaller again, 2.9 percent, at \(Z=80\), but only because the error is about to change sign: it passes through zero near \(Z=85\) and reaches 16 percent, with the opposite sign, at \(Z=100\). Stopping at the logarithm is poor for heavy ions because the logarithm is no longer large. The constant term exceeds it in magnitude once \(\ln\lambda^{-2}<0.6336/0.1333\simeq4.75\), that is, above about \(Z=13\).

The failure becomes complete as \(\lambda\to1\). Then \(\gamma\to0\), and the integral for \(F_1\) is dominated by large \(t\), where \(w\simeq1/t\). It behaves as \(\int dt\,t^{-1-2\gamma}\simeq1/2\gamma\), so \(F_1\simeq-1/(3\gamma^2)\). No finite number of terms in the expansion can follow this divergence, which belongs to the point nucleus: a nucleus of finite size removes the singular density at the origin.

The expansion also needs the bound particle to be an electron. A particle of mass \(M\) has a Bohr momentum of about \(\lambda M\), while the range of the potential is still set by the electron mass. The small parameter becomes \(\lambda M/m\). For a muon, about 200 times heavier than the electron, it exceeds one even at \(Z=1\), and the contact picture is lost.

Further vacuum-polarization corrections lie beyond the present treatment. The second-order effect of \(V_U\) is of order \(\alpha^2\lambda^5\), smaller than the leading shift by a factor of order \(\alpha\lambda\), and amounts to about \(-0.001\) MHz for hydrogen \(1S\). The two-loop polarization, with a photon exchanged inside the electron loop, is much larger. It gives \(-\tfrac{82}{81}(\alpha/\pi)^2\lambda^4/n^3\), about \(-1.9\) MHz for hydrogen \(1S\), which is comparable to the \(5\pi/48\) term. Diagrams in which the electron loop is joined to the nucleus by three Coulomb lines give a potential proportional to \(\alpha\lambda^3\). At large distance the loop responds to a weak, slowly varying field \(\mathcal E\propto\lambda/r^2\) with a polarization proportional to \(\mathcal E^3\propto r^{-6}\), hence with a potential falling as \(r^{-5}\). At small distance the electron mass drops out, and the potential is of order \(1/r\), up to logarithms. Its volume integral is therefore finite. Multiplied by the density \(\lambda^3/(\pi n^3)\), it changes the constant at order \(\alpha\lambda^6\), but it leaves \(-4/15\), \(5\pi/48\) and \(-2/15\) as they are. The self-energy of the electron is a separate part of the level shift, with its own coefficients at these orders.

## Table of computed values

```
Moments J(2), J(3), J(4): 0.40000000 0.24543693 0.17142857
Integral of w ln(t)/t^2: 0.23607446
Derived -4/15, 5pi/48, -2/15: -0.26666667 0.32724923 -0.13333333
Derived 1S constant C_1: -0.63357345
Extracted from unexpanded shift (1, lam, lam^2 log, lam^2):
  n=1: -0.266667 0.327249 -0.133333 -0.633573
  n=2: -0.266667 0.327249 -0.133333 -0.825556
  n=3: -0.266667 0.327249 -0.133333 -0.831299
(F_1 + 4/15 - 5pi/48 lam)/lam^2 at lam = 1e-4, 1e-6:
  Dirac density: -3.08932 -4.31770
  nonrelativistic density: -0.34282 -0.34286
alpha: 0.0072973526  ln(alpha^-2): 9.840487
Hydrogen, infinite nuclear mass, all shifts in MHz:
  prefactor (alpha/pi) alpha^4 mc^2/h: 813.86270
  1S -4/15 term: -217.030054
  1S 5pi/48 term: 1.943547
  1S log term: -0.056864
  1S C_1 term: -0.027459
  1S sum of four terms: -215.170829
  1S unexpanded: -215.170186
  2S unexpanded: -26.897303
1S, F_1 (dimensionless): unexpanded, then sums of 1, 2, 3, 4 terms
  Z= 1 lam=0.00730: -0.264381 | -0.266667 -0.264279 -0.264348 -0.264382
  Z=10 lam=0.07297: -0.249449 | -0.266667 -0.242786 -0.246503 -0.249877
  Z=20 lam=0.14595: -0.240914 | -0.266667 -0.218906 -0.229837 -0.243333
  Z=40 lam=0.29189: -0.242087 | -0.266667 -0.171145 -0.199122 -0.253104
  Z=60 lam=0.43784: -0.267463 | -0.266667 -0.123383 -0.165605 -0.287064
  Z=80 lam=0.58379: -0.331025 | -0.266667 -0.075622 -0.124537 -0.340464
```
